# Input-Referred Thermal Noise of a Differential Pair with Mirror Load: test program

```python
# Result under test: the white input-referred noise density of a MOS
# differential pair with a current-mirror load is
#   S_v = (8 k T gamma / g_in) * (1 + g_load / g_in)      [V^2/Hz, one-sided]
# g_in, g_load: transconductance of each input and each load device (S)
# gamma: channel thermal factor in S_i = 4 k T gamma g; T: temperature (K)
# Process parameters are rough typical values for 0.35 um-class silicon CMOS.
import numpy as np
from scipy.constants import k, epsilon_0
from scipy.integrate import quad
from scipy.optimize import brentq

T = 300.0
g_in, g_load, gamma = 1.0e-3, 0.25e-3, 2.0 / 3.0


def formula(gi, gl, temperature, factor):
    return 8 * k * temperature * factor / gi * (1 + gl / gi)


def circuit(ga, gb, gl, go_in=0.0, go_load=0.0, g_tail=0.0, g_out=1e-4):
    """Solve tail, diode and output nodes for unit sources.
    Returns output current per differential volt and the input-referred
    volts per ampere of: input a, input b, diode load, output load, tail."""
    matrix = np.array([
        [ga + gb + 2 * go_in + g_tail, -go_in, -go_in],
        [-(ga + go_in), go_in + gl + go_load, 0.0],
        [-(gb + go_in), gl, go_in + go_load + g_out]])
    signal = np.array([(ga - gb) / 2, -ga / 2, gb / 2])
    noise = np.array([[1, 1, 0, 0, -1],
                      [-1, 0, 1, 0, 0],
                      [0, -1, 0, 1, 0]], dtype=float)
    v_signal = np.linalg.solve(matrix, signal)[2]
    v_noise = np.linalg.solve(matrix, noise)[2]
    return v_signal * g_out, v_noise / v_signal


# Resistor noise on a capacitor must satisfy equipartition: C <v^2> = k T.
R_test, C_test = 1e3, 1e-12
tau = R_test * C_test
integral = quad(lambda y: 1 / (1 + (2 * np.pi * y) ** 2), 0, np.inf)[0]
mean_square = 4 * k * T * R_test * integral / tau
assert abs(C_test * mean_square / (k * T) - 1) < 1e-6


# Saturated channel in scaled units (beta = 1, length = 1), with a small
# series voltage e at position x; slope > 1 includes bulk charge.
def channel_current(overdrive, x, e, slope):
    def mismatch(current):
        before = max(0.0, overdrive ** 2 - 2 * slope * current * x)
        after = 2 * slope * current * (1 - x)
        return np.sqrt(before) - slope * e - np.sqrt(after)
    return brentq(mismatch, 0.0, overdrive ** 2 / (2 * slope * x),
                  xtol=1e-14, rtol=1e-13)


def channel_gamma(slope, pieces=200):
    h, e = 1e-4, 1e-4
    gm = (channel_current(1 + h, 0.5, 0, slope)
          - channel_current(1 - h, 0.5, 0, slope)) / (2 * h)
    total = 0.0
    for x in (np.arange(pieces) + 0.5) / pieces:
        response = (channel_current(1, x, e, slope)
                    - channel_current(1, x, -e, slope)) / (2 * e)
        local_overdrive = np.sqrt(1 - x)
        total += response ** 2 / (pieces * local_overdrive)
    return total / gm


slope = 1.3
gamma_channel = channel_gamma(1.0)
gamma_bulk = channel_gamma(slope)
assert abs(gamma_channel - gamma) < 1e-3
assert abs(gamma_bulk - slope * gamma) < 1e-3

# Circuit solution against the derived transfers and total density.
for gi, gl, load in [(g_in, g_load, 1e-4), (g_in, g_load, 3e-3),
                     (0.4e-3, 0.9e-3, 2e-5), (2e-3, 0.3e-3, 1e-3)]:
    transconductance, referred = circuit(gi, gi, gl, g_tail=2e-5, g_out=load)
    assert abs(transconductance / gi - 1) < 1e-9
    assert np.allclose(np.abs(referred[:4]) * gi, 1, rtol=1e-9)
    assert abs(referred[4]) * gi < 1e-9
    currents = 4 * k * T * gamma * np.array([gi, gi, gl, gl])
    S_circuit = np.sum(referred[:4] ** 2 * currents)
    assert abs(S_circuit / formula(gi, gl, T, gamma) - 1) < 1e-9

S_white = formula(g_in, g_load, T, gamma)
e_white = np.sqrt(S_white)
assert abs(e_white * 1e9 - 5.3) < 0.05

# Independent random currents through the circuit; spectrum of the result.
S_devices = 4 * k * T * gamma * np.array([g_in, g_in, g_load, g_load])
ideal = circuit(g_in, g_in, g_load)[1]
rng = np.random.default_rng(7)
samples, rate = 2 ** 18, 1e7
random_currents = (rng.standard_normal((4, samples))
                   * np.sqrt(S_devices * rate / 2)[:, None])
spectrum = np.abs(np.fft.rfft(ideal[:4] @ random_currents)) ** 2
density = 2 * spectrum / (rate * samples)
S_random = np.mean(density[1:samples // 4])
# The mean of about 65000 bins scatters by about 0.4 percent.
assert abs(S_random / S_white - 1) < 0.02

# Device sizes for the example.
I_side, t_ox, length = 100e-6, 7.5e-9, 1e-6
mu_n, mu_p, v_sat, V_th = 350e-4, 120e-4, 8e4, 0.7
C_ox = 3.9 * epsilon_0 / t_ox
Vov_in, Vov_load = 2 * I_side / g_in, 2 * I_side / g_load
W_in = g_in * length / (mu_n * C_ox * Vov_in)
W_load = g_load * length / (mu_p * C_ox * Vov_load)

# Flicker noise: gate density K / (C_ox W L f), carried through the circuit.
K_n, K_p = 1e-24, 2e-25
gate_in = K_n / (C_ox * W_in * length)
gate_load = K_p / (C_ox * W_load * length)
flicker_currents = np.array([gate_in * g_in ** 2] * 2
                            + [gate_load * g_load ** 2] * 2)
flicker_1Hz = np.sum(ideal[:4] ** 2 * flicker_currents)
corner = flicker_1Hz / S_white
e_1kHz = np.sqrt(S_white + flicker_1Hz / 1e3)

# Finite output resistance, then tail noise with 2 percent input mismatch.
lam, Vov_tail = 0.1, 0.3
go, g_tail_out = lam * I_side, lam * 2 * I_side
gm_tail = 2 * (2 * I_side) / Vov_tail
finite = circuit(g_in, g_in, g_load, go, go, g_tail_out)[1]
e_finite = np.sqrt(np.sum(finite[:4] ** 2 * S_devices))
tail_densities = []
for sign in (-1, 1):
    skewed = circuit(g_in * (1 + sign * 0.01), g_in * (1 - sign * 0.01),
                     g_load, go, go, g_tail_out)[1]
    tail_densities.append(abs(skewed[4])
                          * np.sqrt(4 * k * T * gamma * gm_tail))
e_tail = max(tail_densities)

# Bulk charge and hot operation (mobility falling as T^-1.5).
e_bulk = np.sqrt(formula(g_in, g_load, T, slope * gamma))
T_hot = 398.15
gm_scale = (T_hot / T) ** -0.75
e_hot_gm = np.sqrt(formula(g_in, g_load, T_hot, gamma))
e_hot_I = np.sqrt(formula(g_in * gm_scale, g_load * gm_scale, T_hot, gamma))

C_mirror = 2 * (2 / 3) * C_ox * W_load * length
f_mirror = g_load / (2 * np.pi * C_mirror)
speed_in = mu_n * Vov_in / length / v_sat
speed_load = mu_p * Vov_load / length / v_sat
field = (Vov_load + V_th) / t_ox


def show(label, value, unit=""):
    print(f"{label}: {value:.4g} {unit}".rstrip())


show("Temperature", T, "K")
show("Input transconductance, each", g_in * 1e3, "mS")
show("Load transconductance, each", g_load * 1e3, "mS")
show("Thermal factor used", gamma)
show("Thermal factor from channel solution", gamma_channel)
show("4kT", 4 * k * T, "J")
show("Noise current, each input", np.sqrt(S_devices[0]) * 1e12, "pA/rtHz")
show("Noise current, each load", np.sqrt(S_devices[2]) * 1e12, "pA/rtHz")
show("Input pair part of S_v", 2 * S_devices[0] / g_in ** 2, "V^2/Hz")
show("Load pair part of S_v", 2 * S_devices[2] / g_in ** 2, "V^2/Hz")
show("Total S_v", S_white, "V^2/Hz")
show("Input-referred noise", e_white * 1e9, "nV/rtHz")
show("Same from random currents", np.sqrt(S_random) * 1e9, "nV/rtHz")
show("Input pair alone", np.sqrt(2 * S_devices[0]) / g_in * 1e9, "nV/rtHz")
show("Mistake: one side only", np.sqrt(S_white / 2) * 1e9, "nV/rtHz")
show("Equivalent noise resistance", S_white / (4 * k * T), "ohm")
show("White rms noise in 1 MHz", e_white * np.sqrt(1e6) * 1e6, "uV")
print("Rough process setting and neglected effects")
show("Drain current per side", I_side * 1e6, "uA")
show("Oxide thickness", t_ox * 1e9, "nm")
show("Channel length", length * 1e6, "um")
show("Electron mobility", mu_n * 1e4, "cm2/Vs")
show("Hole mobility", mu_p * 1e4, "cm2/Vs")
show("Input overdrive", Vov_in, "V")
show("Load overdrive", Vov_load, "V")
show("Input width", W_in * 1e6, "um")
show("Load width", W_load * 1e6, "um")
show("Flicker coefficient, n-channel inputs", K_n, "V^2 F")
show("Flicker coefficient, p-channel loads", K_p, "V^2 F")
show("Flicker corner", corner / 1e3, "kHz")
show("Total noise at 1 kHz", e_1kHz * 1e9, "nV/rtHz")
show("Bulk-charge slope factor", slope)
show("Thermal factor with bulk charge", gamma_bulk)
show("Noise with bulk charge", e_bulk * 1e9, "nV/rtHz")
show("Hot temperature", T_hot, "K")
show("Hot noise, fixed transconductances", e_hot_gm * 1e9, "nV/rtHz")
show("Hot noise, fixed current", e_hot_I * 1e9, "nV/rtHz")
show("Output resistance, each pair device", 1e-3 / go, "kohm")
show("Noise with finite output resistance", e_finite * 1e9, "nV/rtHz")
show("Tail transconductance", gm_tail * 1e3, "mS")
show("Tail part with 2% input mismatch", e_tail * 1e9, "nV/rtHz")
show("Saturation velocity", v_sat * 100, "cm/s")
show("Input low-field speed / saturation speed", speed_in)
show("Load low-field speed / saturation speed", speed_load)
show("Mirror pole, gate capacitance only", f_mirror / 1e9, "GHz")
show("Threshold magnitude", V_th, "V")
show("Load oxide field, rough estimate", field / 1e8, "MV/cm")
print("verified")
```

It prints:

```
Temperature: 300 K
Input transconductance, each: 1 mS
Load transconductance, each: 0.25 mS
Thermal factor used: 0.6667
Thermal factor from channel solution: 0.6667
4kT: 1.657e-20 J
Noise current, each input: 3.323 pA/rtHz
Noise current, each load: 1.662 pA/rtHz
Input pair part of S_v: 2.209e-17 V^2/Hz
Load pair part of S_v: 5.523e-18 V^2/Hz
Total S_v: 2.761e-17 V^2/Hz
Input-referred noise: 5.255 nV/rtHz
Same from random currents: 5.245 nV/rtHz
Input pair alone: 4.7 nV/rtHz
Mistake: one side only: 3.716 nV/rtHz
Equivalent noise resistance: 1667 ohm
White rms noise in 1 MHz: 5.255 uV
Rough process setting and neglected effects
Drain current per side: 100 uA
Oxide thickness: 7.5 nm
Channel length: 1 um
Electron mobility: 350 cm2/Vs
Hole mobility: 120 cm2/Vs
Input overdrive: 0.2 V
Load overdrive: 0.8 V
Input width: 31.03 um
Load width: 5.656 um
Flicker coefficient, n-channel inputs: 1e-24 V^2 F
Flicker coefficient, p-channel loads: 2e-25 V^2 F
Flicker corner: 541.8 kHz
Total noise at 1 kHz: 122.4 nV/rtHz
Bulk-charge slope factor: 1.3
Thermal factor with bulk charge: 0.8667
Noise with bulk charge: 5.991 nV/rtHz
Hot temperature: 398.1 K
Hot noise, fixed transconductances: 6.054 nV/rtHz
Hot noise, fixed current: 6.732 nV/rtHz
Output resistance, each pair device: 100 kohm
Noise with finite output resistance: 5.256 nV/rtHz
Tail transconductance: 1.333 mS
Tail part with 2% input mismatch: 0.1874 nV/rtHz
Saturation velocity: 8e+06 cm/s
Input low-field speed / saturation speed: 0.0875
Load low-field speed / saturation speed: 0.12
Mirror pole, gate capacitance only: 1.146 GHz
Threshold magnitude: 0.7 V
Load oxide field, rough estimate: 2 MV/cm
verified
```
